# Central-Cell Shifts of Hydrogenic Donor Levels: the 1/n³ Law: a numerical check

```python
"""Central-cell shifts of hydrogenic donor levels.

Result under test: a weak potential V(r) of short range b and volume integral W
shifts ns levels by W/(pi a^3 n^3) and np levels by zero in the contact limit.
At finite range the leading np shift is W <r^2> (n^2-1)/(9 pi n^5 a^5).
a = effective Bohr radius, <r^k> = moment of r^k weighted by V.
Scaled units: length a, energy 2 Ry* (the effective hartree), mass 1.
The radial function is u(r) = r R(r), expanded in Laguerre functions.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import binom, eval_genlaguerre, eval_legendre, gammaln

# Radial quadrature, dense near the origin: r = t^2
nodes, node_weights = np.polynomial.legendre.leggauss(900)
t_max = np.sqrt(200.0)
t = 0.5 * t_max * (nodes + 1)
r = t**2
dr = t_max * t * node_weights


@lru_cache(maxsize=None)
def radial_basis(power, size, lam):
    """Functions starting as r^(power+1), and their coefficients of that power."""
    k = np.arange(size)
    x = 2 * lam * r
    norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 2 * power + 2)))
    poly = eval_genlaguerre(k[:, None], float(2 * power + 1), x[None, :])
    u = norm[:, None] * x**(power + 1) * np.exp(-x / 2) * poly
    start = norm * (2 * lam)**(power + 1) * binom(k + 2 * power + 1, k)
    return u, start


def solve_levels(l, potential, size=120, lam=1.5):
    """Lowest four levels of -1/r plus potential, for angular momentum l."""
    u, start = radial_basis(l, size, lam)
    overlap = (u * dr) @ u.T
    # The basis is orthonormal with weight 1/r, so -1/r gives minus identity
    h = np.diag((np.arange(size) + l + 1) * lam - 1.0)
    h = h - 0.5 * lam**2 * overlap + (u * (dr * potential)) @ u.T
    energy, c = eigh(h, overlap)
    return energy[:4], c[:, :4].T @ u, c[:, :4].T @ start


no_cell = np.zeros_like(r)
e_s, u_s, start_s = solve_levels(0, no_cell)
e_p, u_p, start_p = solve_levels(1, no_cell)
n_s = np.arange(1, 5)
n_p = np.arange(2, 6)

# Origin values from diagonalization against the closed forms
assert np.allclose(e_s, -0.5 / n_s**2, atol=1e-8)
assert np.allclose(start_s**2 / (4 * np.pi), 1 / (np.pi * n_s**3), rtol=1e-5)
assert np.allclose(start_p[:3]**2,
                   4 * (n_p[:3]**2 - 1) / (9 * n_p[:3]**5), rtol=1e-5)


def volume_integral(v):
    return 4 * np.pi * np.sum(dr * r**2 * v)


def moment(v, power):
    return np.sum(dr * r**(power + 2) * v) / np.sum(dr * r**2 * v)


# Range expansion for two different shapes of the short-range potential
for shape in (-np.exp(-(r / 0.02)**2), -np.exp(-r / 0.01)):
    w = volume_integral(shape)
    m1, m2, m3 = (moment(shape, j) for j in (1, 2, 3))
    for i, n in enumerate(n_s):
        ratio = np.sum(dr * shape * u_s[i]**2) / (w / (np.pi * n**3))
        series = 1 - 2 * m1 + (5 / 3 + 1 / (3 * n**2)) * m2
        assert abs(ratio - series) < 1.4 * m3
    for i, n in enumerate(n_p[:3]):
        formula = w * m2 * (n**2 - 1) / (9 * np.pi * n**5)
        ratio = np.sum(dr * shape * u_p[i]**2) / formula
        assert abs(ratio - 1 + m3 / m2) < 2 * (m3 / m2)**2

# Second Born term of the zero-energy scattering length, Gaussian of range 1
weak = 0.02
path = solve_ivp(lambda x, y: [y[1], -2 * weak * np.exp(-x * x) * y[0]],
                 (0, 8), [0.0, 1.0], rtol=1e-11, atol=1e-13)
scattering_length = 8 - path.y[0, -1] / path.y[1, -1]
first_born = -weak * np.sqrt(np.pi) / 2
born_slope = (scattering_length / first_born - 1) / weak
assert abs(born_slope - 1 / np.sqrt(2)) < 0.02

# Worked example: rough silicon values and a chosen cell potential
mass, eps = 0.3, 11.7
depth_ev, range_ang = 2.0, 1.0
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_ang = const.physical_constants["Bohr radius"][0] * 1e10
a_ang = bohr_ang * eps / mass
unit_ev = hartree_ev * mass / eps**2
b = range_ang / a_ang
depth = depth_ev / unit_ev
gaussian = -np.exp(-(r / b)**2)
w_unit = volume_integral(gaussian)
assert abs(w_unit / (-np.pi**1.5 * b**3) - 1) < 1e-8

contact = depth * w_unit / (np.pi * n_s**3)
first = depth * np.array([np.sum(dr * gaussian * f**2) for f in u_s])
full = solve_levels(0, depth * gaussian)[0] - e_s
smaller = solve_levels(0, depth * gaussian, size=100)[0] - e_s
assert np.allclose(full, smaller, rtol=2e-3)
scaled = full * n_s**3
assert np.ptp(scaled) / abs(scaled.mean()) < 0.03
assert np.all(abs(full / contact - 1) < 0.15)

p_leading = depth * w_unit * moment(gaussian, 2) * 3 / (9 * np.pi * 32)
p_first = depth * np.sum(dr * gaussian * u_p[0]**2)
p_full = solve_levels(1, depth * gaussian)[0][0] - e_p[0]
assert abs(p_full / p_first - 1) < 0.05


def excess(scale):
    """Relative departure of the full 1s shift from first order."""
    shift = solve_levels(0, scale * depth * gaussian)[0][0] - e_s[0]
    return shift / (scale * first[0]) - 1


assert abs(excess(0.1) / excess(0.05) - 2) < 0.05
born_estimate = depth * b**2 / np.sqrt(2)
assert 0.7 < excess(0.1) / (0.1 * born_estimate) < 2.0

# Strong cell: depth tuned to a rough phosphorus-like binding energy
binding_ev = 0.045
strong = brentq(lambda d: solve_levels(0, d * gaussian)[0][0]
                + binding_ev / unit_ev, depth, 1.35 / b**2, xtol=1e-7)
e_strong = solve_levels(0, strong * gaussian)[0]
defect = n_s - 1 / np.sqrt(-2 * e_strong)
assert np.ptp(defect[1:]) / defect[1:].mean() < 0.10
strong_shift = (e_strong[0] - e_s[0]) * unit_ev
strong_first = strong * first[0] / depth * unit_ev


# Anisotropic mass: scaling z makes the kinetic energy isotropic
def anisotropic_levels(gamma, size=24, l_max=8, lam=1.2):
    """Two lowest even m=0 levels and origin densities; transverse mass 1."""
    channels = list(range(0, l_max + 1, 2))
    cosine, weight = np.polynomial.legendre.leggauss(80)
    strength = 1 / np.sqrt(1 - (1 - gamma) * cosine**2)
    angular = [np.sqrt(l + 0.5) * eval_legendre(l, cosine) for l in channels]
    total = size * len(channels)
    h, overlap = np.zeros((total, total)), np.zeros((total, total))
    for i, l in enumerate(channels):
        p = min(l, 1)
        u, start = radial_basis(p, size, lam)
        rows = slice(i * size, (i + 1) * size)
        s = (u * dr) @ u.T
        overlap[rows, rows] = s
        h[rows, rows] = (np.diag((np.arange(size) + p + 1) * lam)
                         - 0.5 * lam**2 * s
                         + 0.5 * (l * (l + 1) - p * (p + 1))
                         * ((u * (dr / r**2)) @ u.T))
        for j, l2 in enumerate(channels):
            v = radial_basis(min(l2, 1), size, lam)[0]
            cols = slice(j * size, (j + 1) * size)
            coupling = np.sum(weight * strength * angular[i] * angular[j])
            h[rows, cols] -= coupling * ((u * (dr / r)) @ v.T)
    energy, c = eigh(h, overlap)
    start = radial_basis(0, size, lam)[1]
    density = (c[:size, :2].T @ start)**2 / (4 * np.pi * np.sqrt(gamma))
    return energy[:2], density


iso_e, iso_density = anisotropic_levels(1.0)
assert np.allclose(iso_e, [-0.5, -0.125], atol=1e-7)
assert np.allclose(iso_density, [1 / np.pi, 1 / (8 * np.pi)], rtol=1e-5)
m_t, m_l = 0.19, 0.92
gamma = m_t / m_l
an_e, an_density = anisotropic_levels(gamma)
check_density = anisotropic_levels(gamma, size=18, l_max=6)[1]
assert np.allclose(an_density, check_density, rtol=0.02)


def ellipsoid_energy(q):
    """Best energy of exp(-sqrt(rho^2/A^2 + z^2/(qA)^2)) at fixed q."""
    root = np.sqrt(1 - q * q)
    return -(np.arcsin(root) / root)**2 / (4 * (1 / 3 + gamma / (6 * q * q)))


trial = minimize_scalar(ellipsoid_energy, bounds=(0.2, 0.95),
                        method="bounded").fun
assert an_e[0] <= trial + 1e-6 and abs(trial / an_e[0] - 1) < 0.05
an_ev = an_e * hartree_ev * m_t / eps**2
an_per_ang3 = an_density * (m_t / (eps * bohr_ang))**3
iso_per_ang3 = 1 / (np.pi * a_ang**3)

# Six valleys: plane-wave estimate of the cell's intervalley matrix elements.
# The screened Coulomb term also couples the valleys and is left out here.
lattice_ang, valley_fraction = 5.4, 0.85
k0 = valley_fraction * 2 * np.pi / lattice_ang
valleys = k0 * np.vstack([np.eye(3), -np.eye(3)])
valley_matrix = np.zeros((6, 6))
for i in range(6):
    for j in range(6):
        q = np.linalg.norm(valleys[i] - valleys[j]) * a_ang
        valley_matrix[i, j] = (4 * np.pi / w_unit) * np.sum(
            dr * r**2 * gaussian * np.sinc(q * r / np.pi))
valley_factors = np.linalg.eigvalsh(valley_matrix)
opposite = np.exp(-(k0 * range_ang)**2)
adjacent = np.exp(-(k0 * range_ang)**2 / 2)
expected = sorted([1 + opposite + 4 * adjacent] + 3 * [1 - opposite]
                  + 2 * [1 + opposite - 2 * adjacent])
assert np.allclose(valley_factors, expected, atol=1e-7)

kt_ev = const.k / const.e
print(f"effective mass (rough): {mass:.2f} electron masses")
print(f"dielectric constant (rough): {eps:.1f}")
print(f"cell potential depth V0: {depth_ev:.2f} eV")
print(f"cell potential range b: {range_ang:.2f} angstrom")
print(f"effective Bohr radius a: {a_ang:.3f} angstrom")
print(f"effective Rydberg: {unit_ev / 2:.6f} eV")
print(f"b/a: {b:.5f}")
print(f"W: {depth * w_unit * unit_ev * a_ang**3:.4f} eV angstrom^3")
print(f"1s density at origin: {iso_per_ang3:.4e} angstrom^-3")
print(f"range correction -2<r>/a: {-2 * moment(gaussian, 1):.4f}")
for i, n in enumerate(n_s):
    print(f"{n}s unshifted level: {e_s[i] * unit_ev:.6f} eV")
    print(f"{n}s shift, contact: {contact[i] * unit_ev:.4e} eV")
    print(f"{n}s shift, first order: {first[i] * unit_ev:.4e} eV")
    print(f"{n}s shift, full model: {full[i] * unit_ev:.4e} eV")
    print(f"{n}s full shift times n^3: {scaled[i] * unit_ev:.4e} eV")
print(f"1s contact shift converted: {contact[0] * unit_ev * 1000:.4f} meV")
print(f"2p shift, leading formula: {p_leading * unit_ev:.3e} eV")
print(f"2p shift, first order: {p_first * unit_ev:.3e} eV")
print(f"2p shift, full model: {p_full * unit_ev:.3e} eV")
print(f"2p/2s first-order shift ratio: {p_first / first[1]:.3e}")
print(f"second Born relative size: {born_estimate:.4f}")
print(f"1s full/first-order minus 1: {excess(1.0):.4f}")
print(f"strong cell, rough binding: {binding_ev:.3f} eV")
print(f"strong cell, depth needed: {strong * unit_ev:.2f} eV")
print(f"strong cell, 1s full shift: {strong_shift:.5f} eV")
print(f"strong cell, 1s first order: {strong_first:.5f} eV")
print("strong cell, defects 1s-4s:", " ".join(f"{d:.4f}" for d in defect))
print(f"rough masses, transverse and longitudinal: {m_t:.2f} {m_l:.2f}")
print(f"anisotropic 1s, 2s levels: {an_ev[0]:.5f} {an_ev[1]:.5f} eV")
print(f"anisotropic/isotropic 1s density: {an_per_ang3[0] / iso_per_ang3:.4f}")
print(f"anisotropic 8*(2s/1s density): {8 * an_density[1] / an_density[0]:.4f}")
print(f"rough lattice constant: {lattice_ang:.1f} angstrom")
print(f"rough valley position: {valley_fraction:.2f} of 2 pi/lattice constant")
print(f"valley factor, symmetric singlet: {valley_factors[5]:.4f}")
print(f"valley factor, triplet: {valley_factors[3]:.4f}")
print(f"valley factor, doublet: {valley_factors[0]:.4f}")
print(f"thermal energy at 10 K, 300 K: {10 * kt_ev:.6f} {300 * kt_ev:.5f} eV")
for n in (1, 4):
    spacing = 3 * n**2 * a_ang  # twice the mean radius of an ns state
    print(f"density where {n}s orbits meet: {1e24 / spacing**3:.2e} cm^-3")
print("all tests passed")
```

Output:

```
effective mass (rough): 0.30 electron masses
dielectric constant (rough): 11.7
cell potential depth V0: 2.00 eV
cell potential range b: 1.00 angstrom
effective Bohr radius a: 20.638 angstrom
effective Rydberg: 0.029817 eV
b/a: 0.04845
W: -11.1367 eV angstrom^3
1s density at origin: 3.6212e-05 angstrom^-3
range correction -2<r>/a: -0.1094
1s unshifted level: -0.029817 eV
1s shift, contact: -4.0328e-04 eV
1s shift, first order: -3.6189e-04 eV
1s shift, full model: -3.9115e-04 eV
1s full shift times n^3: -3.9115e-04 eV
2s unshifted level: -0.007454 eV
2s shift, contact: -5.0410e-05 eV
2s shift, first order: -4.5197e-05 eV
2s shift, full model: -4.8589e-05 eV
2s full shift times n^3: -3.8871e-04 eV
3s unshifted level: -0.003313 eV
3s shift, contact: -1.4936e-05 eV
3s shift, first order: -1.3390e-05 eV
3s shift, full model: -1.4370e-05 eV
3s full shift times n^3: -3.8798e-04 eV
4s unshifted level: -0.001864 eV
4s shift, contact: -6.3013e-06 eV
4s shift, first order: -5.6484e-06 eV
4s shift, full model: -6.0567e-06 eV
4s full shift times n^3: -3.8763e-04 eV
1s contact shift converted: -0.4033 meV
2p shift, leading formula: -1.479e-08 eV
2p shift, first order: -1.376e-08 eV
2p shift, full model: -1.390e-08 eV
2p/2s first-order shift ratio: 3.044e-04
second Born relative size: 0.0557
1s full/first-order minus 1: 0.0809
strong cell, rough binding: 0.045 eV
strong cell, depth needed: 20.70 eV
strong cell, 1s full shift: -0.01518 eV
strong cell, 1s first order: -0.00375 eV
strong cell, defects 1s-4s: 0.1860 0.1823 0.1818 0.1816
rough masses, transverse and longitudinal: 0.19 0.92
anisotropic 1s, 2s levels: -0.02965 -0.00841 eV
anisotropic/isotropic 1s density: 1.0462
anisotropic 8*(2s/1s density): 0.9498
rough lattice constant: 5.4 angstrom
rough valley position: 0.85 of 2 pi/lattice constant
valley factor, symmetric singlet: 3.8288
valley factor, triplet: 0.6240
valley factor, doublet: 0.1496
thermal energy at 10 K, 300 K: 0.000862 0.02585 eV
density where 1s orbits meet: 4.21e+18 cm^-3
density where 4s orbits meet: 1.03e+15 cm^-3
all tests passed
```
